# Interstitial Iron in Silicon from Lifetimes Before and After Pair Dissociation: a program that tests the result

```python
# Result under test: interstitial iron in boron-doped silicon from two lifetimes,
#   N = C (1/tau_after - 1/tau_before) / (f_before - f_after),  C = 1/(k_iso - k_pair)
# N: total iron (cm^-3); f: fraction of iron in iron-boron pairs;
# k: recombination rate per excess electron and per unit defect density (cm^3/s);
# p0: doping, dn: excess electron density (cm^-3). Lengths in cm, times in s, energies in eV.
# Defect and band parameters are rough typical values for silicon.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = sc.k / sc.e
T0, GAP, NC300, NV300 = 300.0, 1.12, 2.9e19, 3.1e19
VN, VP = 2.0e7, 1.6e7
SIG_ISO, SIG_PAIR = (5e-14, 7e-17), (3e-14, 2e-15)
# each defect: electron capture coefficient, hole capture coefficient, depth below Ec
ISO = (SIG_ISO[0] * VN, SIG_ISO[1] * VP, GAP - 0.38)
PAIR = (SIG_PAIR[0] * VN, SIG_PAIR[1] * VP, 0.23)


def level_densities(depth, T=T0):
    scale = (T / 300.0) ** 1.5
    n1 = NC300 * scale * np.exp(-depth / (KB * T))
    p1 = NV300 * scale * np.exp(-(GAP - depth) / (KB * T))
    return n1, p1


def rate_constant(defect, p0, dn, T=T0):
    cn, cp, depth = defect
    n1, p1 = level_densities(depth, T)
    n0 = n1 * p1 / p0
    return (n0 + p0 + dn) / ((p0 + p1 + dn) / cn + (n0 + n1 + dn) / cp)


def calibration(p0, dn, T=T0, pair=PAIR):
    return 1 / (rate_constant(ISO, p0, dn, T) - rate_constant(pair, p0, dn, T))


# Independent road: solve occupancies and neutrality, then sum the electron fluxes.
def occupancy(defect, n, p):
    cn, cp, depth = defect
    n1, p1 = level_densities(depth)

    def balance(f):
        return cn * (n * (1 - f) - n1 * f) - cp * (p * f - p1 * (1 - f))
    return brentq(balance, 0.0, 1.0, xtol=1e-18)


def simulated_lifetime(n_pair, n_iso, p0, dn, background=lambda n, p: 0.0):
    n1, p1 = level_densities(0.5)
    n0 = n1 * p1 / p0
    n = n0 + dn
    centres = [(PAIR, n_pair), (ISO, n_iso)]
    dark = [occupancy(d, n0, p0) for d, _ in centres]
    total = n_pair + n_iso

    def charge(dp):
        trapped = sum(c * (occupancy(d, n, p0 + dp) - f0)
                      for (d, c), f0 in zip(centres, dark))
        return dp - dn - trapped
    dp = brentq(charge, dn - 2 * total, dn + 2 * total)
    flux = background(dn, p0 + dp)
    for d, c in centres:
        f = occupancy(d, n, p0 + dp)
        flux += c * d[0] * (n * (1 - f) - level_densities(d[2])[0] * f)
    return dn / flux


def mixed_background(n, p):
    return n / 200e-6 + 5e-15 * n * p + 1e-31 * n * p * p


worst = 0.0
signs = []
for p0, dn, iron in [(1e16, 1e15, 3e11), (1e16, 1e12, 1e9), (1e15, 1e13, 1e10)]:
    fb, fa = 0.95, 0.10
    tb = simulated_lifetime(fb * iron, (1 - fb) * iron, p0, dn, mixed_background)
    ta = simulated_lifetime(fa * iron, (1 - fa) * iron, p0, dn, mixed_background)
    c = calibration(p0, dn)
    found = c * (1 / ta - 1 / tb) / (fb - fa)
    worst = max(worst, abs(found / iron - 1))
    signs.append(np.sign(c))
assert worst < 1e-3
assert signs == [-1, 1, 1]

# Worked example
P0, DN, TAU_B, TAU_A = 1e16, 1e15, 40e-6, 110e-6
k_iso, k_pair = rate_constant(ISO, P0, DN), rate_constant(PAIR, P0, DN)
C = calibration(P0, DN)
rate_change = 1 / TAU_A - 1 / TAU_B
N = C * rate_change
bg_rate = 1 / TAU_B - N * k_pair
assert N > 0 and bg_rate > 0


def example_background(n, p):
    return n * bg_rate


back_b = simulated_lifetime(N, 0.0, P0, DN, example_background)
back_a = simulated_lifetime(0.0, N, P0, DN, example_background)
assert abs(back_b / TAU_B - 1) < 1e-3 and abs(back_a / TAU_A - 1) < 1e-3
ratio_limit = k_pair / k_iso
sim_limit = simulated_lifetime(0, 1e9, P0, DN) / simulated_lifetime(1e9, 0, P0, DN)
assert abs(sim_limit / ratio_limit - 1) < 1e-3 and TAU_A / TAU_B < ratio_limit

# Crossover density and the density that halves the isolated-iron rate
ni1, pi1 = level_densities(ISO[2])
np1, pp1 = level_densities(PAIR[2])
top = (P0 + pp1) / PAIR[0] + np1 / PAIR[1] - (P0 + pi1) / ISO[0] - ni1 / ISO[1]
cross = top / (1 / ISO[0] + 1 / ISO[1] - 1 / PAIR[0] - 1 / PAIR[1])
sim_cross = brentq(lambda x: simulated_lifetime(1e9, 0, P0, x)
                   / simulated_lifetime(0, 1e9, P0, x) - 1, 1e13, 1e15, rtol=1e-6)
assert abs(cross / sim_cross - 1) < 1e-3
half = P0 * ISO[1] / ISO[0]
half_ratio = simulated_lifetime(0, 1e3, P0, 1e9) / simulated_lifetime(0, 1e3, P0, half)
assert abs(half_ratio - 0.5) < 0.005
C_low = calibration(P0, 1e10)

# Reading errors: analytic propagation against random sampling
u = 0.02
rel_error = np.hypot(u / TAU_B, u / TAU_A) / abs(rate_change)
rng = np.random.default_rng(4)
tb = TAU_B * (1 + u * rng.standard_normal(200000))
ta = TAU_A * (1 + u * rng.standard_normal(200000))
sampled = np.std(C * (1 / ta - 1 / tb)) / N
assert abs(sampled / rel_error - 1) < 0.02

# Pair equilibrium: count sites on an explicit periodic diamond lattice
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array([[i, j, k] for i in range(4) for j in range(4) for k in range(4)])
sites = np.concatenate([cells + b + s for b in fcc for s in (0.5, 0.75)])
offset = sites - 4 * np.round(sites / 4)
near = np.linalg.norm(offset, axis=1) < np.sqrt(3) / 4 + 1e-6
z = int(near.sum())
weights = np.where(near, np.exp(3.0), 1.0)
lattice_ratio = weights[near].sum() / weights[~near].sum()
assert z == 4
assert abs(lattice_ratio / (z * np.exp(3.0) / len(sites)) - 1) < 0.01  # finite dilution

a_si, eps_r = 5.43e-8, 11.7
contact = np.sqrt(3) / 4 * a_si
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 100  # eV cm
bind = coulomb / contact
pair_ratio = z * np.exp(bind / (KB * T0)) * P0 / (8 / a_si**3)
f_before = pair_ratio / (1 + pair_ratio)

# Re-pairing: steady radial transport to an absorbing contact, lengths in units of R
R = coulomb / (KB * T0)
debye = np.sqrt(sc.epsilon_0 * eps_r * KB * T0 / (sc.e * P0 * 1e6)) * 100


def capture_factor(screen):
    def slope(r, c):
        force = np.exp(-r / screen) * (1 / r**2 + 1 / (r * screen))
        return 1 / r**2 - c * force
    sol = solve_ivp(slope, (contact / R, 1e4), [0.0], method="Radau",
                    rtol=1e-7, atol=1e-10)
    assert sol.success
    return 1 / sol.y[0, -1]


assert abs(capture_factor(1e12) - 1) < 1e-3
screen_factor = capture_factor(debye / R)
D_fe = 1e-3 * np.exp(-0.66 / (KB * T0))
t_pair = 1 / (4 * np.pi * D_fe * R * P0 * screen_factor)
delay = 60.0
f_after = 1 - np.exp(-delay / t_pair)
N_corrected = N / (f_before - f_after)

# Equal light instead of equal excess density
generation = DN / TAU_B


def after_rate(x):
    return bg_rate + N * rate_constant(ISO, P0, x)


dn_light = brentq(lambda x: x * after_rate(x) - generation, DN, 100 * DN)
err_light = C * (after_rate(dn_light) - 1 / TAU_B) / N - 1
err_bg = C * (rate_change + 0.1 * bg_rate) / N - 1
N_warm = calibration(P0, DN, T=310.0) * rate_change


def varied(hole_factor=1.0, shift=0.0):
    pair = (PAIR[0], PAIR[1] * hole_factor, PAIR[2] + shift)
    return calibration(P0, DN, pair=pair) * rate_change


# Whole background placed at the surfaces, steady uniform generation, finite diffusion
width, diff = 0.02, 30.0
s_vel = bg_rate * width / 2


def wafer_rate(bulk_rate, m=400):
    h = width / m
    A = np.diag(np.full(m, bulk_rate + 2 * diff / h**2))
    A -= (np.eye(m, k=1) + np.eye(m, k=-1)) * diff / h**2
    edge = 1 / (1 / s_vel + h / (2 * diff)) / h
    for i in (0, m - 1):
        A[i, i] = bulk_rate + diff / h**2 + edge
    return 1 / np.mean(np.linalg.solve(A, np.ones(m)))


err_surface = C * (wafer_rate(N * k_iso) - wafer_rate(N * k_pair)) / N - 1

print(f"Temperature: {T0:.0f} K; gap {GAP:.2f} eV")
print(f"Band densities Nc, Nv: {NC300:.1e}, {NV300:.1e} cm^-3")
print(f"Thermal velocities n, p: {VN:.1e}, {VP:.1e} cm/s")
print(f"Isolated iron: Ev + {GAP-ISO[2]:.2f} eV")
print(f"  cross sections n, p: {SIG_ISO[0]:.0e}, {SIG_ISO[1]:.0e} cm^2")
print(f"Pair: Ec - {PAIR[2]:.2f} eV")
print(f"  cross sections n, p: {SIG_PAIR[0]:.0e}, {SIG_PAIR[1]:.0e} cm^2")
print(f"  level density n1 of pair: {np1:.3e} cm^-3")
print(f"  level density p1 of isolated iron: {pi1:.3e} cm^-3")
print(f"Doping p0: {P0:.1e} cm^-3; excess dn: {DN:.1e} cm^-3")
print(f"Lifetimes before, after: {TAU_B*1e6:.0f}, {TAU_A*1e6:.0f} us")
print(f"Rates before, after: {1/TAU_B:.1f}, {1/TAU_A:.1f} s^-1")
print(f"Rate change after - before: {rate_change:.1f} s^-1")
print(f"k isolated: {k_iso:.4e} cm^3/s")
print(f"k pair: {k_pair:.4e} cm^3/s")
print(f"Calibration C: {C*1e6:.4e} us cm^-3 = {C:.4e} s cm^-3")
print(f"Iron concentration N: {N:.4e} cm^-3 = {N*1e6:.4e} m^-3")
print(f"Background rate: {bg_rate:.1f} s^-1; lifetime {1e6/bg_rate:.1f} us")
print(f"Lifetime ratio: {TAU_A/TAU_B:.3f}; upper limit {ratio_limit:.3f}")
print(f"Simulated lifetimes: {back_b*1e6:.3f}, {back_a*1e6:.3f} us")
print(f"Largest recovery error in three tests: {100*worst:.4f} %")
print(f"Crossover dn: {cross:.3e} cm^-3 (simulated {sim_cross:.3e})")
print(f"dn halving isolated-iron rate: {half:.3e} cm^-3")
print(f"C at dn = 1e10 cm^-3: {C_low*1e6:.3e} us cm^-3")
print(f"Reading error per lifetime: {100*u:.1f} %")
print(f"Error of N: {100*rel_error:.2f} % (sampled {100*sampled:.2f} %)")
print(f"Pair contact distance: {contact*1e7:.4f} nm; sites {z}")
print(f"Permittivity ratio: {eps_r:.1f}; binding {bind:.3f} eV")
print(f"Unpaired fraction at equilibrium: {100*(1-f_before):.3f} %")
print(f"Capture radius R: {R*1e7:.2f} nm; Debye length {debye*1e7:.1f} nm")
print(f"Screening factor of pairing rate: {screen_factor:.3f}")
print(f"Iron diffusivity: {D_fe:.2e} cm^2/s")
print(f"Re-pairing time: {t_pair/60:.1f} min")
print(f"Re-paired after {delay:.0f} s: {100*f_after:.2f} %")
print(f"N corrected for both fractions: {N_corrected:.3e} cm^-3")
print(f"Equal light: dn after {dn_light:.3e} cm^-3")
print(f"  lifetime read {1e6/after_rate(dn_light):.1f} us; N error {100*err_light:+.1f} %")
print(f"Background rate +10 % after light: N error {100*err_bg:+.1f} %")
print(f"N with C for 310 K: {N_warm:.3e} cm^-3 ({100*(N_warm/N-1):+.1f} %)")
print(f"N, pair hole capture -30 %: {varied(0.7):.3e} cm^-3")
print(f"N, pair hole capture +30 %: {varied(1.3):.3e} cm^-3")
print(f"N, pair level 0.02 eV shallower: {varied(shift=-0.02):.3e} cm^-3")
print(f"N, pair level 0.02 eV deeper: {varied(shift=0.02):.3e} cm^-3")
print(f"Wafer: {width*1e4:.0f} um; diffusivity {diff:.0f} cm^2/s")
print(f"Surface velocity for whole background: {s_vel:.1f} cm/s")
print(f"  resulting N error: {100*err_surface:+.3f} %")
print("verified")
```

It prints:

```
Temperature: 300 K; gap 1.12 eV
Band densities Nc, Nv: 2.9e+19, 3.1e+19 cm^-3
Thermal velocities n, p: 2.0e+07, 1.6e+07 cm/s
Isolated iron: Ev + 0.38 eV
  cross sections n, p: 5e-14, 7e-17 cm^2
Pair: Ec - 0.23 eV
  cross sections n, p: 3e-14, 2e-15 cm^2
  level density n1 of pair: 3.968e+15 cm^-3
  level density p1 of isolated iron: 1.281e+13 cm^-3
Doping p0: 1.0e+16 cm^-3; excess dn: 1.0e+15 cm^-3
Lifetimes before, after: 40, 110 us
Rates before, after: 25000.0, 9090.9 s^-1
Rate change after - before: -15909.1 s^-1
k isolated: 1.2170e-08 cm^3/s
k pair: 6.3371e-08 cm^3/s
Calibration C: -1.9531e+13 us cm^-3 = -1.9531e+07 s cm^-3
Iron concentration N: 3.1072e+11 cm^-3 = 3.1072e+17 m^-3
Background rate: 5309.5 s^-1; lifetime 188.3 us
Lifetime ratio: 2.750; upper limit 5.207
Simulated lifetimes: 40.000, 109.999 us
Largest recovery error in three tests: 0.0008 %
Crossover dn: 1.518e+14 cm^-3 (simulated 1.518e+14)
dn halving isolated-iron rate: 1.120e+13 cm^-3
C at dn = 1e10 cm^-3: 1.079e+12 us cm^-3
Reading error per lifetime: 2.0 %
Error of N: 3.34 % (sampled 3.35 %)
Pair contact distance: 0.2351 nm; sites 4
Permittivity ratio: 11.7; binding 0.523 eV
Unpaired fraction at equilibrium: 0.201 %
Capture radius R: 4.76 nm; Debye length 40.9 nm
Screening factor of pairing rate: 0.906
Iron diffusivity: 8.18e-15 cm^2/s
Re-pairing time: 37.6 min
Re-paired after 60 s: 2.62 %
N corrected for both fractions: 3.198e+11 cm^-3
Equal light: dn after 3.807e+15 cm^-3
  lifetime read 152.3 us; N error +15.9 %
Background rate +10 % after light: N error -3.3 %
N with C for 310 K: 4.285e+11 cm^-3 (+37.9 %)
N, pair hole capture -30 %: 4.729e+11 cm^-3
N, pair hole capture +30 %: 2.351e+11 cm^-3
N, pair level 0.02 eV shallower: 7.108e+11 cm^-3
N, pair level 0.02 eV deeper: 1.751e+11 cm^-3
Wafer: 200 um; diffusivity 30 cm^2/s
Surface velocity for whole background: 53.1 cm/s
  resulting N error: +0.001 %
verified
```
